# Spin-Orbit Coupling in k·p Theory: From p to π: test program

```python
"""
Spin-orbit coupling in k.p theory.
Result under test: for H = p^2/2m + V + (hbar/4m^2c^2) sigma.(grad V x p),
  exp(-ik.r) H exp(ik.r) = H + hbar^2 k^2/2m + (hbar/m) k.pi,
  pi = p + (hbar/4mc^2) sigma x grad V,
and the added part of pi is tiny beside the on-site spin-orbit splitting.
V: potential energy, sigma: Pauli matrices, k: wavevector, p: momentum.
Numerical parts use atomic units (hbar = m = e = 1, c = 1/alpha).
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants, alpha
from scipy.interpolate import BSpline
from scipy.linalg import eigh

# ---------- symbolic tests of the operator statements ----------
R = sp.symbols("x y z", real=True)
kvec = sp.symbols("k_x k_y k_z", real=True)
hb, m, c = sp.symbols("hbar m c", positive=True)
sigma = [sp.Matrix([[0, 1], [1, 0]]),
         sp.Matrix([[0, -sp.I], [sp.I, 0]]),
         sp.Matrix([[1, 0], [0, -1]])]


def mom(psi, i):
    return -sp.I * hb * psi.diff(R[i])


def spin_orbit(V, psi):
    g = [sp.diff(V, q) for q in R]
    p = [mom(psi, i) for i in range(3)]
    total = sp.zeros(2, 1)
    for i in range(3):
        j, l = (i + 1) % 3, (i + 2) % 3
        total += sigma[i] * (g[j] * p[l] - g[l] * p[j])
    return total * hb / (4 * m**2 * c**2)


def hamiltonian(V, psi):
    total = V * psi + spin_orbit(V, psi)
    for i in range(3):
        total += mom(mom(psi, i), i) / (2 * m)
    return total


def pi_op(V, psi, i):
    g = [sp.diff(V, q) for q in R]
    j, l = (i + 1) % 3, (i + 2) % 3
    added = (sigma[j] * g[l] - sigma[l] * g[j]) * psi
    return mom(psi, i) + added * hb / (4 * m * c**2)


def is_zero(mat):
    return all(sp.simplify(sp.expand(e)) == 0 for e in mat)


Vgen = sp.Function("V")(*R)
u = sp.Matrix([sp.Function("u1")(*R), sp.Function("u2")(*R)])
kr = sum(a * b for a, b in zip(kvec, R))
left = sp.exp(-sp.I * kr) * hamiltonian(Vgen, sp.exp(sp.I * kr) * u)
right = hamiltonian(Vgen, u) + hb**2 * sum(q**2 for q in kvec) / (2 * m) * u
for i in range(3):
    right += hb / m * kvec[i] * pi_op(Vgen, u, i)
assert is_zero(left - right)

# pi is m times the velocity, (i m / hbar) [H, r]
for i in range(3):
    comm = hamiltonian(Vgen, R[i] * u) - R[i] * hamiltonian(Vgen, u)
    assert is_zero(sp.I * m / hb * comm - pi_op(Vgen, u, i))

# spherical potential: sigma.L = +hbar (j=3/2) and -2 hbar (j=1/2) for l=1
r2 = sum(q**2 for q in R)
Vsph = sp.exp(-r2)
dV_over_r = -2 * Vsph
envelope = sp.exp(-r2 / 3)
j32 = sp.Matrix([R[0] + sp.I * R[1], 0]) * envelope
j12 = sp.Matrix([R[2], R[0] + sp.I * R[1]]) * envelope
for state, value in ((j32, 1), (j12, -2)):
    expected = hb**2 / (4 * m**2 * c**2) * dV_over_r * value * state
    assert is_zero(spin_orbit(Vsph, state) - expected)

# ---------- two-dimensional crystal without inversion symmetry ----------
# spin up along z; lam stands for 1/(4 c^2) and is made large on purpose
G = np.array([(a, b) for a in range(-5, 6) for b in range(-5, 6)])
half = [((1, 0), 0.5), ((0, 1), 0.4), ((1, 1), 0.35 * np.exp(0.9j))]
fourier = half + [((-q[0], -q[1]), np.conj(v)) for q, v in half]


def crystal_h(k, lam):
    K = G + np.array(k)
    H = np.diag(0.5 * np.sum(K**2, axis=1)).astype(complex)
    for q, v in fourier:
        link = np.all(G[:, None, :] - G[None, :, :] == np.array(q), axis=2)
        so = 1j * lam * (q[0] * K[:, 1] - q[1] * K[:, 0])
        H += link * (v * (1 + so))[None, :]
    return H


ng = 32
axis = 2 * np.pi * np.arange(ng) / ng
X, Y = [a.ravel() for a in np.meshgrid(axis, axis, indexing="ij")]
waves = np.exp(1j * (np.outer(X, G[:, 0]) + np.outer(Y, G[:, 1]))) / ng
Vy = sum(-2 * q[1] * np.imag(v * np.exp(1j * (q[0] * X + q[1] * Y)))
         for q, v in half)
lam, kx, ky, step = 0.3, 0.3, 0.1, 1e-4
H_test = crystal_h((kx, ky), lam)
assert np.allclose(H_test, H_test.conj().T, atol=1e-12)
vec = eigh(H_test)[1][:, 0]
e_plus = eigh(crystal_h((kx + step, ky), lam), eigvals_only=True)[0]
e_minus = eigh(crystal_h((kx - step, ky), lam), eigvals_only=True)[0]
slope = (e_plus - e_minus) / (2 * step)
slope_p = np.sum(np.abs(vec)**2 * (G[:, 0] + kx))
slope_pi = slope_p - lam * np.sum(np.abs(waves @ vec)**2 * Vy)
assert abs(slope - slope_pi) < 1e-7
assert abs(slope - slope_p) > 1e-5

# force identity between eigenstates without spin-orbit coupling
e0, c0 = eigh(crystal_h((kx, ky), 0.0))
real_space = waves @ c0[:, :4]
force = real_space.conj().T @ (Vy[:, None] * real_space)
p_y = c0[:, :4].conj().T @ ((G[:, 1] + ky)[:, None] * c0[:, :4])
assert np.allclose(force, 1j * (e0[None, :4] - e0[:4, None]) * p_y, atol=1e-9)
assert np.max(np.abs(force - np.diag(np.diag(force)))) > 1e-2

# ---------- radial B-spline solver ----------
Z, r_max, degree, n_int = 14, 25.0, 7, 50
breaks = r_max * np.expm1(7 * np.linspace(0, 1, n_int + 1)) / np.expm1(7)
breaks[-1] = r_max
gx, gw = np.polynomial.legendre.leggauss(12)
width = np.diff(breaks)
r = (breaks[:-1, None] + width[:, None] * (gx + 1) / 2).ravel()
w = (width[:, None] * gw / 2).ravel()
knots = np.concatenate([[0.0] * degree, breaks, [r_max] * degree])
n_basis = len(knots) - degree - 1
spline = BSpline(knots, np.eye(n_basis), degree)
B = spline(r)[:, 1:-1]
dB = spline.derivative()(r)[:, 1:-1]
overlap = B.T @ (w[:, None] * B)
stiffness = dB.T @ (w[:, None] * dB)


def orbitals(V, l, count):
    pot = V + l * (l + 1) / (2 * r**2)
    H = stiffness / 2 + B.T @ ((w * pot)[:, None] * B)
    e, vecs = eigh((H + H.T) / 2, overlap)
    return [(e[i], B @ vecs[:, i], dB @ vecs[:, i]) for i in range(count)]


# hydrogenic ion: known energies and known <1/r^3> of 2p
s_h = orbitals(-Z / r, 0, 2)
p_h = orbitals(-Z / r, 1, 1)
assert abs(s_h[0][0] + Z**2 / 2) < 1e-5
assert abs(s_h[1][0] + Z**2 / 8) < 1e-5
assert abs(np.sum(w * p_h[0][1]**2 / r**3) / (Z**3 / 24) - 1) < 1e-5

# ---------- silicon atom, exchange-only local density theory ----------
screen = (Z - 1) * np.exp(-1.5 * r)
V = -(1 + screen) / r
dV = (1 + screen) / r**2 + 1.5 * screen / r
for cycle in range(100):
    s_orb, p_orb = orbitals(V, 0, 3), orbitals(V, 1, 2)
    shells = [(2, 0, o) for o in s_orb]
    shells += [(6, 1, p_orb[0]), (2, 1, p_orb[1])]
    q = sum(n * o[1]**2 for n, l, o in shells)
    dq = sum(2 * n * o[1] * o[2] for n, l, o in shells)
    # Poisson equation for h = r V_H with h(0) = 0 and h(r_max) = Z
    coef = np.linalg.solve(stiffness, B.T @ (w * q / r))
    h = Z * r / r_max + B @ coef
    dh = Z / r_max + dB @ coef
    density = q / (4 * np.pi * r**2)
    Vx = -(3 * density / np.pi)**(1 / 3)
    dVx = Vx * (dq / q - 2 / r) / 3
    V_new = (h - Z) / r + Vx
    dV_new = dh / r - (h - Z) / r**2 + dVx
    change = np.max(np.abs(V_new - V) * r)
    if change < 1e-9:
        break
    V = V + 0.4 * (V_new - V)
    dV = dV + 0.4 * (dV_new - dV)
assert change < 1e-7

kinetic = sum(n * np.sum(w * (o[2]**2 + l * (l + 1) * o[1]**2 / r**2)) / 2
              for n, l, o in shells)
potential = np.sum(w * q * (-Z / r + h / (2 * r) + 0.75 * Vx))
virial = -potential / kinetic
assert abs(virial - 2) < 1e-5

# ---------- on-site splitting against the added k-linear term ----------
hartree = physical_constants["Hartree energy in eV"][0]
bohr = physical_constants["Bohr radius"][0] * 1e10
rest = physical_constants["electron mass energy equivalent in MeV"][0] * 1e6
e_s, u_s, du_s = s_orb[2]
e_p, u_p, du_p = p_orb[1]
k = 0.5
weight = w * u_p**2 * dV / r
onsite_integral = np.sum(weight)
Delta = 3 * alpha**2 / 4 * onsite_integral
cumulative = np.cumsum(weight) / onsite_integral
r90 = r[np.argmax(cumulative >= 0.9)]
mean_radius = np.sum(weight * r) / onsite_integral

force_sp = abs(np.sum(w * u_s * dV * u_p)) / np.sqrt(3)
force_abs = np.sum(w * np.abs(u_s * dV * u_p)) / np.sqrt(3)
p_sp = abs(np.sum(w * u_s * (du_p + u_p / r))) / np.sqrt(3)
assert abs(force_sp / ((e_p - e_s) * p_sp) - 1) < 1e-4
W = alpha**2 / 4 * k * force_sp
W_abs = alpha**2 / 4 * k * force_abs
relative_p = W / (k * p_sp)
assert abs(relative_p / ((e_p - e_s) * hartree / (4 * rest)) - 1) < 1e-4
assert W / Delta < 0.01
assert W_abs / Delta < 0.1
assert force_sp < 0.2 * force_abs
assert r90 < 1.0

print("2D crystal test (hbar = m = 1, lattice period 2 pi)")
print(f"  spin-orbit strength lambda = {lam:.2f} (model units)")
print(f"  wavevector kx, ky = {kx:.2f}, {ky:.2f} (model units)")
print(f"  band slope, finite difference = {slope:.7f} (model units)")
print(f"  slope from hbar k + pi = {slope_pi:.7f} (model units)")
print(f"  slope from hbar k + p only = {slope_p:.7f} (model units)")
print("Silicon atom, exchange-only LDA, all-electron")
print(f"  nuclear charge Z = {Z} (elementary charges)")
print(f"  virial ratio -V/T = {virial:.7f} (dimensionless)")
print(f"  3s level = {e_s * hartree:.3f} eV")
print(f"  3p level = {e_p * hartree:.3f} eV")
print(f"  3p-3s energy difference = {(e_p - e_s) * hartree:.3f} eV")
print(f"  <V'/r> in 3p = {onsite_integral:.3f} hartree/bohr^2")
print(f"  on-site splitting Delta = {Delta * hartree * 1e3:.3f} meV")
print(f"  mean radius of on-site integrand = {mean_radius:.4f} bohr")
print(f"  radius holding 90% of on-site integral = {r90:.2f} bohr")
print(f"  chosen wavevector k = {k:.2f} 1/bohr")
print(f"  same wavevector = {k / bohr:.3f} 1/angstrom")
print(f"  k times mean radius = {k * mean_radius:.4f} (dimensionless)")
print(f"  |<3s|p_x|3p_x>| = {p_sp:.5f} hbar/bohr")
print(f"  |<3s|dV/dx|3p_x>| = {force_sp:.5f} hartree/bohr")
print(f"  energy difference times |p| = {(e_p - e_s) * p_sp:.5f} hartree/bohr")
print(f"  same integral of absolute value = {force_abs:.4f} hartree/bohr")
print(f"  cancellation factor = {force_abs / force_sp:.1f} (dimensionless)")
print(f"  added term W = {W * hartree * 1e6:.3f} micro-eV")
print(f"  W without cancellation = {W_abs * hartree * 1e6:.1f} micro-eV")
print(f"  W/Delta = {W / Delta:.3e} (dimensionless)")
print(f"  W/Delta without cancellation = {W_abs / Delta:.3e} (dimensionless)")
print(f"  ordinary k.p element k|p| = {k * p_sp * hartree:.3f} eV")
print(f"  4 m c^2 = {4 * rest / 1e6:.4f} MeV")
print(f"  added part of pi relative to p = {relative_p:.3e} (dimensionless)")
print("all good")
```

Output:

```
2D crystal test (hbar = m = 1, lattice period 2 pi)
  spin-orbit strength lambda = 0.30 (model units)
  wavevector kx, ky = 0.30, 0.10 (model units)
  band slope, finite difference = 0.0092474 (model units)
  slope from hbar k + pi = 0.0092474 (model units)
  slope from hbar k + p only = 0.0110472 (model units)
Silicon atom, exchange-only LDA, all-electron
  nuclear charge Z = 14 (elementary charges)
  virial ratio -V/T = 2.0000000 (dimensionless)
  3s level = -9.772 eV
  3p level = -3.206 eV
  3p-3s energy difference = 6.566 eV
  <V'/r> in 3p = 28.616 hartree/bohr^2
  on-site splitting Delta = 31.099 meV
  mean radius of on-site integrand = 0.1636 bohr
  radius holding 90% of on-site integral = 0.29 bohr
  chosen wavevector k = 0.50 1/bohr
  same wavevector = 0.945 1/angstrom
  k times mean radius = 0.0818 (dimensionless)
  |<3s|p_x|3p_x>| = 0.32364 hbar/bohr
  |<3s|dV/dx|3p_x>| = 0.07810 hartree/bohr
  energy difference times |p| = 0.07810 hartree/bohr
  same integral of absolute value = 3.5835 hartree/bohr
  cancellation factor = 45.9 (dimensionless)
  added term W = 14.146 micro-eV
  W without cancellation = 649.1 micro-eV
  W/Delta = 4.549e-04 (dimensionless)
  W/Delta without cancellation = 2.087e-02 (dimensionless)
  ordinary k.p element k|p| = 4.403 eV
  4 m c^2 = 2.0440 MeV
  added part of pi relative to p = 3.212e-06 (dimensionless)
all good
```
